\textbf{Student.} I want the level density of an electron on a line with donors dropped at random. What do we assume?

\textbf{Lecturer.} One dimension, and point scatterers of equal strength $v$ at positions $x_j$ that form a Poisson process of density $n$. Energies are measured in units of $\hbar^2/2m$, so $E$ has the dimension of an inverse length squared:
\begin{equation}
-\psi''+v\sum_j\delta(x-x_j)\,\psi=E\psi .
\label{schr}
\end{equation}
Put $z=\psi'/\psi$. Between scatterers $\psi''=-E\psi$. At a scatterer $\psi$ is continuous and $\psi'$ jumps by $v\psi$. Hence
\begin{equation}
z'=-(z^2+E)\quad\text{between scatterers},\qquad z\to z+v\quad\text{at each scatterer}.
\label{ric}
\end{equation}

\textbf{Student.} That follows one solution at one energy. I asked about levels.

\textbf{Lecturer.} Count its nodes. By Sturm's oscillation theorem, the number of levels below $E$ in a long box differs from the number of nodes by at most one. So the nodes per unit length give $N(E)$, the number of levels below $E$ per unit length. At a node $z$ runs down to $-\infty$ and re-enters at $+\infty$.

\textbf{Student.} And the randomness?

\textbf{Lecturer.} Let $P(z,x)$ be the probability density of $z$ at position $x$. A scatterer lies in $dx$ with probability $n\,dx$, independently of everything to its left. The drift in \eqref{ric} and the jumps therefore give
\begin{equation}
\frac{\partial P}{\partial x}=\frac{\partial}{\partial z}\bigl[(z^2+E)P\bigr]+n\bigl[P(z-v,x)-P(z,x)\bigr].
\end{equation}
I take as a premise that the process settles to a stationary density $T(z)$ with $\int T\,dz=1$, and that averages along the line equal averages over $T$. Setting the left side to zero and integrating over $z$ gives
\begin{equation}
(z^2+E)\,T(z)=C+n\int_{z-v}^{z}T(z')\,dz',
\end{equation}
because the derivative of the integral is $T(z)-T(z-v)$.

\textbf{Student.} You have an unknown constant there.

\textbf{Lecturer.} Let $|z|\to\infty$. The integral covers a window of fixed width $|v|$ and $T$ is integrable, so it vanishes and $(z^2+E)T\to C$. This is the downward probability current at infinity, which is the node rate. Finite jumps do not pass through infinity. So $C=N(E)$, and we have the Frisch--Lloyd equation
\begin{equation}
(z^2+E)\,T(z)=N(E)+n\int_{z-v}^{z}T(z')\,dz',\qquad \int_{-\infty}^{\infty}T\,dz=1 .
\label{fl}
\end{equation}
Normalisation fixes $N(E)$.

\textbf{Student.} I don't trust the sign of the last term. Can you test it?

\textbf{Lecturer.} Take $E=k^2>0$ and work to first order in $n$. At $n=0$, $T_0=(k/\pi)/(z^2+k^2)$ and $N=k/\pi$. Divide \eqref{fl} by $z^2+k^2$ and integrate:
\begin{equation}
1=\frac{\pi N}{k}+n\,g(v),\qquad g(v)=\int_{-\infty}^{\infty}\frac{dz}{z^2+k^2}\int_{z-v}^{z}T_0(z')\,dz' .
\end{equation}
Here $g(0)=0$. The derivative $g'(v)$ is a convolution of two Lorentzians of half-width $k$, which is a Lorentzian of half-width $2k$, so $g'(v)=2/(v^2+4k^2)$. Therefore $g=k^{-1}\arctan(v/2k)$ and
\begin{equation}
N=\frac{k}{\pi}-\frac{n}{\pi}\arctan\frac{v}{2k}.
\end{equation}
Now do it by scattering. An even wave $\cos(k|x|+\delta)$ at one scatterer needs $\tan\delta=-v/2k$, odd waves do not feel it, and the level count in a box changes by $\delta/\pi$. The two answers agree, sign included.

\textbf{Student.} With many weak scatterers, shouldn't the individual jumps disappear?

\textbf{Lecturer.} They do, if you follow the mean potential $nv$. Expand for small $v$:
\begin{equation}
n\int_{z-v}^{z}T\,dz'=nv\,T-\frac{nv^2}{2}\,T'+O(nv^3).
\end{equation}
Let $n\to\infty$ with $D=nv^2$ and $\bar E=E-nv$ fixed. Then $nv^3=Dv\to0$, and provided $T''$ stays bounded, \eqref{fl} becomes
\begin{equation}
\frac{D}{2}\,T'+(z^2+\bar E)\,T=N .
\end{equation}
This is the equation for Gaussian white noise of correlator $D\,\delta(x-x')$: its diffusion coefficient for $z$ is $D/2$.

\textbf{Student.} Donors attract, and I have few of them. What then?

\textbf{Lecturer.} Set $v=-2k_0$ with $k_0>0$ and $n\ll k_0$. One donor binds $\psi=e^{-k_0|x|}$ at $E=-k_0^2$. For several donors write $E=-\kappa^2$. The decaying Green function $e^{-\kappa|x|}/2\kappa$ turns \eqref{schr} into
\begin{equation}
\frac{\kappa}{k_0}\,\psi(x_i)=\sum_j e^{-\kappa|x_i-x_j|}\,\psi(x_j).
\label{mat}
\end{equation}
For a pair at distance $R$ this gives $\kappa/k_0=1\pm e^{-\kappa R}$. Define the scaled distance from the isolated level,
\begin{equation}
\varepsilon=\frac{|E+k_0^2|}{2k_0^2}.
\end{equation}
For $k_0R\gg1$ both pair levels have $\varepsilon\simeq e^{-k_0R}$.

\textbf{Student.} Then I can finish it myself. A level stays within $\varepsilon$ if its donor has no neighbour closer than $R=k_0^{-1}\ln(1/\varepsilon)$ on either side. That has probability $e^{-2nR}=\varepsilon^{2n/k_0}$, so the density goes as $\varepsilon^{2n/k_0-1}$.

\textbf{Lecturer.} You assume that a donor with a close neighbour has no level near $-k_0^2$. Put three donors at equal spacing $R$ into \eqref{mat}. The vector $(1,0,-1)$ gives $\kappa/k_0=1-e^{-2\kappa R}$, hence $\varepsilon\simeq e^{-2k_0R}$. That is the square of the pair shift, and your count misses this level.

\textbf{Student.} So we need all clusters at once. That sounds hopeless.

\textbf{Lecturer.} The process behind \eqref{fl} sums them. Use
\begin{equation}
w=\frac{z-\kappa}{z+\kappa},\qquad \eta=\frac{\kappa}{k_0}-1 .
\end{equation}
Between donors $z'=\kappa^2-z^2$, so $w'=-2\kappa w$. At a donor $z\to z-2k_0$, which reads
\begin{equation}
w\to w^+=\frac{(2+\eta)w-1}{w+\eta}.
\label{jump}
\end{equation}
Take the limit $n/k_0\to0$ at fixed
\begin{equation}
t=\varepsilon^{n/k_0},\qquad 0<t<1 .
\end{equation}
Then $\varepsilon=t^{k_0/n}\to0$, so $\eta\to0$ and $|\eta|/\varepsilon\to1$.

\textbf{Student.} Why keep that odd power fixed?

\textbf{Lecturer.} Because $\ln|w|$ changes by $2\kappa L$ over a gap $L$, and $L$ is of order $1/n$. Measure the logarithm on that scale: just after a jump let $X=(n/2k_0)\ln|w^+|$. The scaled gap $s=nL$ has density $e^{-s}$, and just before the next jump the scaled logarithm is $X-s$. With $\lambda=(n/2k_0)\ln(1/\varepsilon)$ we have $t=e^{-2\lambda}$. Equation \eqref{jump} then leaves three cases:
\begin{itemize}
\item $s<X$: here $|w|\gg1$, so $w^+\to2$. The new $X$ is $0$ and the sign of $w^+$ is plus.
\item $X<s<X+\lambda$: here $\varepsilon\ll|w|\ll1$, so $w^+\simeq-1/w$. The new $X$ is $s-X$ and the sign flips.
\item $s>X+\lambda$: here $|w|\ll\varepsilon$, so $w^+\simeq-1/\eta$. The new $X$ is $\lambda$. The sign is plus for $E>-k_0^2$, where $\eta<0$, and minus for $E<-k_0^2$.
\end{itemize}

\textbf{Student.} What about $|w|$ close to 1 or to $\varepsilon$?

\textbf{Lecturer.} A fixed factor in $|w|$ is an interval of order $n/k_0$ in $s$, so its probability vanishes in the limit.

\textbf{Student.} And where are the nodes?

\textbf{Lecturer.} At $w=1$, where $z$ is infinite. In a gap $|w|$ shrinks at fixed sign, so a gap has one node if $w^+$ is positive and $s>X$, and none otherwise. Given $X$, the condition $s>X$ has probability $e^{-X}$. Let $A_\pm$ be the stationary mean of $e^{-X}$ restricted to each sign of $w^+$, and $A=A_++A_-$. There are $n$ gaps per unit length, so
\begin{equation}
N(E)=nA_+ .
\end{equation}

\textbf{Student.} You still need the full distribution of $X$.

\textbf{Lecturer.} No, the two averages close on themselves. The first case has total probability $1-A$ and contributes $e^{0}=1$. In the second, the new value $y$ has density $e^{-X}e^{-y}$ and contributes $e^{-y}$, which gives the factor
\begin{equation}
q=\int_0^\lambda e^{-2y}\,dy=\frac{1-t}{2}.
\end{equation}
The third has probability $e^{-X}e^{-\lambda}$ and contributes $e^{-\lambda}$, which gives the factor $t$. With $\theta=1$ for $E>-k_0^2$ and $\theta=0$ for $E<-k_0^2$,
\begin{align}
A_+&=1-A+qA_-+\theta tA, & A_-&=qA_++(1-\theta)tA .
\end{align}
Adding them gives $A=1/(2-q-t)=2/(3-t)$. Insert $A_-=A-A_+$ in the first equation and solve for $A_+$:
\begin{equation}
\frac{N}{n}=\frac{4(1-t)}{(3-t)^2}\quad(E<-k_0^2),\qquad
\frac{N}{n}=\frac{4}{(3-t)^2}\quad(E>-k_0^2).
\label{count}
\end{equation}

\textbf{Student.} Does it join up in the middle, and does it know about pairs?

\textbf{Lecturer.} As $t\to0$ both sides give $4/9$, so the count is continuous at $-k_0^2$. As $t\to1$ they give 0 and 1: the band holds one level per donor. To first order in $1-t$, the lower count is $1-t\simeq(n/k_0)\ln(1/\varepsilon)$. That is the probability that a gap is shorter than $k_0^{-1}\ln(1/\varepsilon)$, with one lowered level per pair.

\textbf{Student.} Now the density, please.

\textbf{Lecturer.} Differentiate \eqref{count}, using $dt/d\varepsilon=(n/k_0)\,t/\varepsilon$ and $|d\varepsilon/dE|=1/2k_0^2$. The result is the density smoothed over intervals that stay fixed on the scale of $t$:
\begin{equation}
\rho=\frac{n^2}{2k_0^3\,\varepsilon}\times
\begin{cases}
4t(1+t)/(3-t)^3, & E<-k_0^2,\\
8t/(3-t)^3, & E>-k_0^2 .
\end{cases}
\label{rho}
\end{equation}
For $t\to0$ the factors become $4t/27$ and $8t/27$. With $t=\varepsilon^{n/k_0}$,
\begin{equation}
\rho\propto|E+k_0^2|^{\,n/k_0-1},
\end{equation}
with twice the amplitude on the upper side. This is the impurity-band singularity. The density diverges and stays integrable. The order of limits is $n/k_0\to0$ at fixed $t$, then $t\to0$.

\textbf{Student.} So my exponent was wrong by a factor of two in $n/k_0$. Was any of my argument right?

\textbf{Lecturer.} Its first order. The fraction of levels within $\varepsilon$ of $-k_0^2$ is the difference of the two counts,
\begin{equation}
W=\frac{4t}{(3-t)^2},
\label{win}
\end{equation}
and yours is $t^2$. Both equal $1-2(1-t)$ to first order in $1-t$. Beyond that yours is too small, since
\begin{equation}
4-t(3-t)^2=(1-t)^2(4-t)>0\qquad(0<t<1).
\end{equation}

\textbf{Student.} Give me numbers for donors along a thin Si nanowire.

\textbf{Lecturer.} We use a model wire with one transverse subband and point donors on its axis. Its assumed parameters are an effective mass of 0.2 electron masses, a single-donor binding energy $E_b$ of 100 meV below the subband edge, and a mean donor spacing $1/n$ of 20 nm. Restoring units,
\begin{equation}
k_0=\frac{\sqrt{2mE_b}}{\hbar},\qquad \varepsilon=\frac{\Delta}{2E_b},
\end{equation}
where $\Delta$ is the energy distance from the isolated donor level. The decay length $1/k_0$ is 1.38 nm, and $n/k_0$ is 0.0690.

Ask for the levels within $\Delta$ = 0.1 meV of the isolated level. Then $t$ is 0.592, and \eqref{win} gives a fraction of 40.8 percent. By \eqref{count}, 28.2 percent of the levels lie below this window and 31.0 percent above it.

\textbf{Student.} And my isolated donors?

\textbf{Lecturer.} They would give 35.0 percent. The difference is the levels near $-k_0^2$ that belong to donors with a close neighbour. These percentages are the model's, to leading order in $n/k_0$.